# Spin pumping by a rotating magnetization: both mixing-conductance terms from scattering: verification in Python

```python
"""
Spin pumping by a rotating exchange axis m(t), in atomic units.
Result under test, for the spin current leaving the film into one lead:
    I_s = (1/4 pi) [ Re G  m x mdot + Im G  mdot ],
    G   = N - Tr(r_up r_dn^+ + t_up t_dn^+) = g - t.
N: modes per spin in the lead; r: reflection back into that lead;
t_up, t_dn: transmission into it from the other lead; up: sigma.m = +1.
g = N - Tr r_up r_dn^+ is the usual mixing conductance.
The formula is compared with exact scattering in the rotating frame.
"""
import numpy as np
from scipy.linalg import expm
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants, e as charge_SI

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
ONE = np.eye(2)

# Model inputs in eV and angstrom
fermi_eV, up_eV, down_eV = 7.0, 1.0, 4.0
thickness_A, omega_eV = 10.0, 5e-5
cone = np.radians(30.0)
film_spin_per_A2 = 0.3
fermi, v_up, v_down = (x / HARTREE for x in (fermi_eV, up_eV, down_eV))


def scatter(layers, energy, lead_potential):
    """Flux-normalized S matrix of stacked layers, any number of spins."""
    n = len(lead_potential)
    k = np.sqrt(2 * (energy - np.asarray(lead_potential)))
    transfer = np.eye(2 * n, dtype=complex)
    for potential, width in layers:
        generator = np.block([
            [np.zeros((n, n)), np.eye(n)],
            [2 * (potential - energy * np.eye(n)), np.zeros((n, n))]])
        transfer = expm(generator * width) @ transfer
    right_mover = np.vstack([np.diag(k**-0.5), 1j * np.diag(k**0.5)])
    left_mover = right_mover.conj()
    outgoing = np.hstack([transfer @ left_mover, -right_mover])
    incoming = np.hstack([-transfer @ right_mover, left_mover])
    return np.linalg.solve(outgoing, incoming)


def pumped_spin(G, m, mdot):
    return (G.real * np.cross(m, mdot) + G.imag * mdot) / (4 * np.pi)


def cone_vectors(omega):
    m = np.array([np.sin(cone), 0, np.cos(cone)])
    return m, omega * np.cross([0, 0, 1.0], m)


def frozen_G(barrier, barrier_width, width):
    """G of both leads from two separate one-spin problems."""
    s = []
    for v in (v_up, v_down):
        layers = [(np.array([[barrier]]), barrier_width),
                  (np.array([[v]]), width)]
        s.append(scatter(layers, fermi, [0.0]))
    return 1 - np.diag(s[0] @ s[1].conj().T)


def exact_rotation(omega, barrier, barrier_width, width):
    """Finite-frequency outflow: spin and charge in left lead, total power."""
    m, _ = cone_vectors(omega)
    frame = -0.5 * omega * SIGMA[2]
    exchange = 0.5 * (v_up - v_down) * np.einsum("i,ijk->jk", m, SIGMA)
    layers = [(barrier * ONE + frame, barrier_width),
              (0.5 * (v_up + v_down) * ONE + exchange + frame, width)]
    filled = np.diag([0.0, 1.0, 0.0, 1.0])
    spin_sign = np.array([1, -1, 1, -1])
    outflow, power = np.zeros((4, 4), complex), 0.0
    nodes, weights = np.polynomial.legendre.leggauss(6)
    for x, w in zip(nodes, weights):
        eps = fermi + 0.5 * omega * x
        s = scatter(layers, eps, np.diag(frame).real)
        part = s @ filled @ s.conj().T - filled
        part = part * 0.5 * omega * w / (2 * np.pi)
        outflow += part
        lab_energy = eps - fermi + 0.5 * omega * spin_sign
        power += np.sum(lab_energy * np.diag(part).real)
    left = outflow[:2, :2]
    spin = np.array([0.5 * np.trace(s @ left).real for s in SIGMA])
    return spin, np.trace(left).real, power


def film_amplitudes(k, v, width):
    """Closed form r and t of a uniform film; t referred to film faces."""
    q = np.sqrt(k**2 - 2 * v + 0j)
    sine = np.sin(q * width)
    t = 1 / (np.cos(q * width) - 0.5j * (k / q + q / k) * sine)
    return 0.5j * (q / k - k / q) * sine * t, t


def mode_terms(k, width):
    r_u, t_u = film_amplitudes(k, v_up, width)
    r_d, t_d = film_amplitudes(k, v_down, width)
    return 1 - r_u * r_d.conj(), t_u * t_d.conj()


k_fermi = np.sqrt(2 * fermi)


def per_area(width_A, points=400000):
    """g and t per square angstrom by integration over all directions."""
    k = (np.arange(points) + 0.5) * k_fermi / points
    g, t = mode_terms(k, width_A / BOHR)
    measure = k * k_fermi / points / (2 * np.pi) / BOHR**2
    return np.sum(g * measure), np.sum(t * measure)


# Test: closed film amplitudes against the numerical wave solver
width = thickness_A / BOHR
amps = {}
for name, v in (("up", v_up), ("down", v_down)):
    r, t = film_amplitudes(k_fermi, v, width)
    s = scatter([(np.array([[v]]), width)], fermi, [0.0])
    assert np.allclose(s, [[r, t], [t, r]], atol=1e-9)
    amps[name] = (r, t)

# Test: pumping matrix of random many-mode scatterers on a general path
rng = np.random.default_rng(4)
n_left, n_all = 3, 5
s_up, s_dn = (np.linalg.qr(rng.normal(size=(n_all, n_all))
              + 1j * rng.normal(size=(n_all, n_all)))[0] for _ in range(2))


def path(time):
    theta, phi = 0.7 + 0.4 * np.sin(time), 1.3 * time + 0.2 * time**2
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def full_s(time):
    axis = np.einsum("i,ijk->jk", path(time), SIGMA)
    return (np.kron(s_up, (ONE + axis) / 2)
            + np.kron(s_dn, (ONE - axis) / 2))


t0, h = 0.6, 1e-4
s_dot = (full_s(t0 + h) - full_s(t0 - h)) / (2 * h)
m_dot = (path(t0 + h) - path(t0 - h)) / (2 * h)
J = 1j / (2 * np.pi) * s_dot @ full_s(t0).conj().T
J = J[:2 * n_left, :2 * n_left]
from_matrix = np.array([0.5 * np.trace(np.kron(np.eye(n_left), s) @ J)
                        for s in SIGMA])
G_random = n_left - np.trace((s_up @ s_dn.conj().T)[:n_left, :n_left])
assert np.allclose(from_matrix, pumped_spin(G_random, path(t0), m_dot),
                   atol=1e-7)
assert abs(np.trace(J)) < 1e-7

# Test: asymmetric film, exact finite-frequency current against the formula
asym = (9.0 / HARTREE, 1.0 / BOHR, width)
G_asym = frozen_G(*asym)
test_frequencies, errors = (0.02, 0.01, omega_eV), []
for frequency in test_frequencies:
    w = frequency / HARTREE
    m, mdot = cone_vectors(w)
    expected = pumped_spin(G_asym[0], m, mdot)
    spin, charge, power = exact_rotation(w, *asym)
    errors.append(np.linalg.norm(spin - expected)
                  / np.linalg.norm(expected))
assert errors[0] < 0.1 and errors[1] < 0.6 * errors[0]
assert errors[2] < 1e-3
charge_ratio = abs(charge) / np.linalg.norm(spin)
assert charge_ratio < 1e-3
expected_power = mdot @ mdot * np.sum(G_asym.real) / (4 * np.pi)
assert abs(power / expected_power - 1) < 1e-3

# Normal-incidence example: transmission must be kept
omega = omega_eV / HARTREE
m, mdot = cone_vectors(omega)
g_one, t_one = mode_terms(k_fermi, width)
G_one = g_one - t_one
formula_one = pumped_spin(G_one, m, mdot)
exact_one, _, power_one = exact_rotation(omega, 0.0, 0.0, width)
assert np.linalg.norm(exact_one - formula_one) < 1e-3 * np.linalg.norm(
    formula_one)
reflection_only = pumped_spin(g_one, m, mdot)
assert np.linalg.norm(exact_one - reflection_only) > 0.1 * np.linalg.norm(
    exact_one)

# Area integral: mesh check and explicit count of modes in a square lead
series = {d: per_area(d) for d in (5.0, 10.0, 20.0, 40.0, 160.0)}
finer = per_area(160.0, 800000)
assert np.allclose(series[160.0], finer, atol=1e-5)
assert abs(series[160.0][1]) < 0.2 * abs(series[5.0][1])
g_area, t_area = series[thickness_A]
G_area = g_area - t_area
sharvin = k_fermi**2 / (4 * np.pi) / BOHR**2
side_A = 400.0
n = np.arange(-100, 101)
k_par2 = (2 * np.pi * BOHR / side_A)**2 * (n[:, None]**2 + n[None, :]**2)
k_x = np.sqrt(k_fermi**2 - k_par2[k_par2 < k_fermi**2])
g_sum, t_sum = mode_terms(k_x, width)
G_counted = np.sum(g_sum - t_sum) / side_A**2
assert abs(G_counted - G_area) < 0.01 * abs(G_area)

# Magnetization dynamics with both leads absorbing spin
a = 2 * G_area.real / (4 * np.pi * film_spin_per_A2)
beta = 2 * G_area.imag / (4 * np.pi * film_spin_per_A2)
damping, rate_ratio = a / (1 + beta), 1 / (1 + beta)


def motion(_, axis):
    x, y, z = axis
    cross = np.array([[0, -z, y], [z, 0, -x], [-y, x, 0]])
    return np.linalg.solve((1 + beta) * np.eye(3) + a * cross,
                           np.cross([0, 0, 1.0], axis))


duration = 2.0
end = solve_ivp(motion, (0, duration), m, rtol=1e-10, atol=1e-12).y[:, -1]
actual_ratio = rate_ratio / (1 + damping**2)
end_angle = np.arccos(end[2] / np.linalg.norm(end))
growth = np.log(np.tan(end_angle / 2) / np.tan(cone / 2))
assert abs(np.arctan2(end[1], end[0]) - actual_ratio * duration) < 1e-6
assert abs(growth - damping * actual_ratio * duration) < 1e-6


def c(z, digits=5):
    return f"{z.real:.{digits}f} {z.imag:+.{digits}f}i"


def vec(v):
    return "  ".join(f"{x:.5e}" for x in v)


print(f"Fermi energy: {fermi_eV:.1f} eV")
print(f"film potential up, down: {up_eV:.1f}, {down_eV:.1f} eV")
print(f"film thickness: {thickness_A:.1f} angstrom")
print(f"rotation quantum hbar*omega: {omega_eV:.1e} eV")
print(f"cone angle: {np.degrees(cone):.1f} degrees")
print(f"film spin per area: {film_spin_per_A2:.2f} hbar/angstrom^2")
print(f"Fermi wave number: {k_fermi / BOHR:.5f} 1/angstrom")
for name, v in (("up", v_up), ("down", v_down)):
    q = np.sqrt(2 * (fermi - v)) / BOHR
    print(f"film wave number {name}, normal incidence: {q:.5f} 1/angstrom")
    print(f"r {name}, normal incidence: {c(amps[name][0])} (no unit)")
    print(f"t {name}, normal incidence: {c(amps[name][1])} (no unit)")
print(f"one mode g: {c(g_one)} (no unit)")
print(f"one mode t_up t_down*: {c(t_one)} (no unit)")
print(f"one mode G: {c(G_one)} (no unit)")
print("one mode spin current x y z, in eV:")
print("  formula:         ", vec(formula_one * HARTREE))
print("  exact rotation:  ", vec(exact_one * HARTREE))
print("  reflection only: ", vec(reflection_only * HARTREE))
power_formula = mdot @ mdot * 2 * G_one.real / (4 * np.pi)
print("one mode power into both leads, in eV^2/hbar:")
print(f"  formula {power_formula * HARTREE**2:.5e},"
      f" exact {power_one * HARTREE**2:.5e}")
print("asymmetric film (added barrier 9 eV, 1 angstrom):")
print(f"  G left: {c(G_asym[0])}, G right: {c(G_asym[1])} (no unit)")
for frequency, error in zip(test_frequencies, errors):
    print(f"  relative error at {frequency:.1e} eV: {error:.2e}")
print(f"  charge/spin current at {omega_eV:.1e} eV: {charge_ratio:.2e}")
print(f"modes per spin and area: {sharvin:.5f} 1/angstrom^2")
print("thickness (angstrom): g ; t ; G (1/angstrom^2)")
for d, (g, t) in series.items():
    print(f"  {d:.0f}: {c(g)} ; {c(t)} ; {c(g - t)}")
print(f"G from counted modes, side {side_A:.0f} angstrom:"
      f" {c(G_counted)} 1/angstrom^2")
print(f"main result Re G: {G_area.real * 1e20:.4e} 1/m^2")
print(f"main result Im G: {G_area.imag * 1e20:.4e} 1/m^2")
area_current = pumped_spin(G_area, m, mdot / omega * omega_eV)
print("spin current per area x y z, in eV/angstrom^2:")
print("  ", vec(area_current))
print(f"steady z part: {area_current[2] * charge_SI * 1e20:.4e} J/m^2")
print(f"a: {a:.5f}, beta: {beta:.5f} (no unit)")
print(f"damping parameter a/(1+beta): {damping:.5f} (no unit)")
print(f"rate factor 1/(1+beta): {rate_ratio:.5f} (no unit)")
print(f"rate factor with damping: {actual_ratio:.5f} (no unit)")
print("no test failed")
```

Running it gives:

```
Fermi energy: 7.0 eV
film potential up, down: 1.0, 4.0 eV
film thickness: 10.0 angstrom
rotation quantum hbar*omega: 5.0e-05 eV
cone angle: 30.0 degrees
film spin per area: 0.30 hbar/angstrom^2
Fermi wave number: 1.35546 1/angstrom
film wave number up, normal incidence: 1.25491 1/angstrom
r up, normal incidence: 0.00002 +0.00133i (no unit)
t up, normal incidence: 0.99985 -0.01728i (no unit)
film wave number down, normal incidence: 0.88736 1/angstrom
r down, normal incidence: 0.12412 +0.18505i (no unit)
t down, normal incidence: -0.80961 +0.54304i (no unit)
one mode g: 0.99975 -0.00016i (no unit)
one mode t_up t_down*: -0.81887 -0.52897i (no unit)
one mode G: 1.81862 +0.52881i (no unit)
one mode spin current x y z, in eV:
  formula:          -3.13330e-06  1.05203e-06  1.80901e-06
  exact rotation:   -3.13322e-06  1.05211e-06  1.80893e-06
  reflection only:  -1.72247e-06  -3.19633e-10  9.94471e-07
one mode power into both leads, in eV^2/hbar:
  formula 1.80901e-10, exact 1.80893e-10
asymmetric film (added barrier 9 eV, 1 angstrom):
  G left: 1.11336 +0.36755i, G right: 1.38410 -0.02029i (no unit)
  relative error at 2.0e-02 eV: 1.82e-02
  relative error at 1.0e-02 eV: 9.10e-03
  relative error at 5.0e-05 eV: 4.54e-05
  charge/spin current at 5.0e-05 eV: 2.46e-06
modes per spin and area: 0.14621 1/angstrom^2
thickness (angstrom): g ; t ; G (1/angstrom^2)
  5: 0.13245 -0.02302i ; -0.03939 +0.03545i ; 0.17183 -0.05848i
  10: 0.13300 -0.02526i ; -0.00409 -0.03476i ; 0.13709 +0.00950i
  20: 0.13291 -0.02464i ; -0.01288 +0.01614i ; 0.14580 -0.04079i
  40: 0.13304 -0.02455i ; -0.01046 -0.00374i ; 0.14350 -0.02081i
  160: 0.13304 -0.02460i ; -0.00231 -0.00169i ; 0.13535 -0.02292i
G from counted modes, side 400 angstrom: 0.13709 +0.00951i 1/angstrom^2
main result Re G: 1.3709e+19 1/m^2
main result Im G: 9.4978e+17 1/m^2
spin current per area x y z, in eV/angstrom^2:
   -2.36187e-07  1.88952e-08  1.36363e-07
steady z part: 2.1848e-06 J/m^2
a: 0.07273, beta: 0.00504 (no unit)
damping parameter a/(1+beta): 0.07236 (no unit)
rate factor 1/(1+beta): 0.99499 (no unit)
rate factor with damping: 0.98980 (no unit)
no test failed
```
